# Population Inversion in a Three-Level Quantum Cascade, part 1

(Sections cited here and not found follow in the second part.)

## First half: the steady state and the sign of the inversion

**Q:** In a quantum cascade stage, electrons enter an upper level 3, drop to a lower level 2 and leave through a level 1. I am told that level 3 can hold more electrons than level 2 only if level 2 empties faster than level 3 feeds it. That sounds impossible. In a steady state level 2 must lose electrons just as fast as it gains them.

**A:** For fluxes you are right, so the word "faster" cannot refer to fluxes. A flux is the number of electrons that make a transition per unit area and time. A rate constant is the probability per unit time that one given electron makes it. The two are related by

$$\text{flux}=\text{density}\times\text{rate constant}.$$

Two equal fluxes with different rate constants belong to different densities. Whether this leads to a condition for inversion has to be found from the balance of each level.

**Q:** Then define everything before you balance anything.

**A:** The levels are subbands of a layered semiconductor: the motion across the layers is quantized, and the motion along them is free. Let $n_3$, $n_2$ and $n_1$ be the numbers of electrons per unit area in the three subbands. The current density $J$ injects

$$F=\frac{J}{e}>0$$

electrons per unit area and time, where $e$ is the elementary charge.

An electron in level 3 goes to level 2 with rate constant $1/\tau_{32}$ and to level 1 with rate constant $1/\tau_{31}$. It may also escape from the stage altogether, with rate constant $1/\tau_{\rm esc}$. These are competing, independent exits, so their probabilities per unit time add:

$$\frac1{\tau_3}=\frac1{\tau_{32}}+\frac1{\tau_{31}}+\frac1{\tau_{\rm esc}}. \tag{1}$$

Every term is non-negative, hence $\tau_3\le\tau_{32}$. The total rate constant for leaving level 2, whatever the destination, is $1/\tau_2$. Laser light is left out of these constants and is added separately later.

There are three assumptions. All injected electrons enter level 3. No electron comes back to level 3 or level 2 from below. The rate constants do not depend on the densities, which requires that the final states be mostly empty.

**Q:** You intend to call $n_3>n_2$ an inversion. Why should total densities matter? Light acts on individual electrons, each with its own momentum along the layers.

**A:** Take a state of in-plane wavevector $k$ and one spin direction, with occupation $f_3(k)$ in the upper subband and $f_2(k)$ in the lower. An optical transition leaves $k$ practically unchanged, because the photon carries little momentum. Stimulated emission needs a filled upper and an empty lower state; absorption needs the reverse. Both have the same rate constant, so the net emission is proportional to

$$f_3(1-f_2)-f_2(1-f_3)=f_3-f_2 ,$$

since the products $f_3f_2$ cancel. If both subbands are parabolic with the same mass, the transition energy is the same for every $k$. All states then respond to the same light with the same weight, provided that the optical matrix element and the linewidth do not depend on $k$. Summing over $k$ and both spins gives a net emission proportional to $n_3-n_2$. Under these conditions $n_3>n_2$ is the criterion for net stimulated emission by transitions that conserve $k$. Transitions assisted by scattering need not conserve it, and they can give some gain at lower photon energies even without an inversion. Unequal masses are taken up in the second half.

**Q:** Fine. Start in the dark, with no stimulated emission.

**A:** Level 3 gains $F$ and loses $n_3/\tau_3$. Level 2 gains only the part of that loss which lands in it, $n_3/\tau_{32}$, and loses $n_2/\tau_2$:

$$\frac{dn_3}{dt}=F-\frac{n_3}{\tau_3},\qquad
\frac{dn_2}{dt}=\frac{n_3}{\tau_{32}}-\frac{n_2}{\tau_2}. \tag{2}$$

In a steady state both derivatives vanish. The first equation gives $n_3=F\tau_3$. The second gives

$$\frac{n_2}{\tau_2}=\frac{n_3}{\tau_{32}}
\quad\Longrightarrow\quad
\frac{n_2}{n_3}=\frac{\tau_2}{\tau_{32}}. \tag{3}$$

Subtracting $n_2=n_3\tau_2/\tau_{32}$ from $n_3$ and inserting $n_3=F\tau_3$,

$$n_3-n_2=F\tau_3\left(1-\frac{\tau_2}{\tau_{32}}\right). \tag{4}$$

The factor $F\tau_3$ is positive. The difference is therefore positive if $\tau_2<\tau_{32}$, zero if the times are equal and negative if $\tau_2>\tau_{32}$. These cases exhaust the possibilities, so the condition is both necessary and sufficient:

$$n_3>n_2\quad\Longleftrightarrow\quad \frac1{\tau_2}>\frac1{\tau_{32}}. \tag{5}$$

The comparison is between two probabilities per electron per unit time.

**Q:** And my equal fluxes?

**A:** They are the first equality in (3), and they hold with or without inversion. If one electron in level 2 leaves quickly, few electrons need to be there to carry the flux away. If it leaves slowly, electrons accumulate until their larger number makes up for the small rate constant. The density adjusts itself until the fluxes agree.

**Q:** Show me this with numbers.

**A:** Take $J=2$ kA/cm², $\tau_{32}=2$ ps, $\tau_{31}=3$ ps, $\tau_2=0.3$ ps and no escape. These are rough typical values for a room-temperature mid-infrared laser made of GaInAs wells and AlInAs barriers. Dividing $2000$ C s$^{-1}$ cm$^{-2}$ by the elementary charge and converting seconds to picoseconds gives

$$F=1.248\times10^{10}\ \text{cm}^{-2}\,\text{ps}^{-1}.$$

From (1), $1/\tau_3=1/2+1/3=5/6$ ps$^{-1}$, so $\tau_3=1.2$ ps. I shall quote densities in units of $10^{10}$ cm$^{-2}$. Then

$$n_3=1.248\times1.2=1.498,\qquad n_2=1.498\times\frac{0.3}{2}=0.225,$$

and the inversion is $n_3-n_2=1.273$, or $1.27\times10^{10}$ cm$^{-2}$. The flux into level 2 is $1.498/2=0.749$ per ps. The flux out is $0.2247/0.3=0.749$ per ps. The fluxes agree while the densities differ by a factor of nearly seven.

Now change $\tau_2$ and hold everything else fixed:

- $\tau_2=1$ ps gives $n_2=0.749$ and an inversion of $0.749$.
- $\tau_2=2$ ps gives $n_2=1.498$ and no inversion.
- $\tau_2=3$ ps gives $n_2=2.247$ and a difference of $-0.749$.

The flux through level 2 is the same in all these cases, since neither $n_3$ nor $\tau_{32}$ has changed.

**Q:** I would have compared $\tau_2$ with the lifetime of level 3. An electron stays there for $\tau_3=1.2$ ps, not 2 ps. If level 2 held its electrons for 1.5 ps, longer than level 3 does, surely level 2 would be the fuller one.

**A:** It would not. Equation (4) gives $1.498\times(1-1.5/2)=0.37$, which is still an inversion. The reason is that some electrons never visit level 2. Those that go directly from 3 to 1 spend time in level 3 and none in level 2.

A count of dwell times makes this quantitative. Let $S(a)$ be the probability that an electron injected a time $a$ ago is now in a given level. The electrons injected between $a$ and $a+da$ ago number $F\,da$, so

$$n=\int_0^\infty F\,S(a)\,da=F\,\langle T\rangle, \tag{6}$$

where $\langle T\rangle$ is the mean time an injected electron spends in that level. The last step holds because each electron's time in the level is the integral over $a$ of one while it is there and zero otherwise, and $S(a)$ is the average of that function.

For level 3, $\langle T\rangle=\tau_3$. For level 2 we need the probability that an electron goes there at all. It is still in level 3 after a time $t$ with probability $e^{-t/\tau_3}$, and then moves to level 2 with probability $dt/\tau_{32}$. Hence

$$p=\int_0^\infty e^{-t/\tau_3}\frac{dt}{\tau_{32}}=\frac{\tau_3}{\tau_{32}}. \tag{7}$$

An electron that arrives stays for $\tau_2$ on average, so $n_2=Fp\tau_2=F\tau_3\tau_2/\tau_{32}$, as before. In the example $p=1.2/2=0.6$. With $\tau_2=1.5$ ps the mean time in level 2 per injected electron is $0.6\times1.5=0.9$ ps, which is less than the 1.2 ps in level 3.

**Q:** So direct decay to level 1 helps?

**A:** It leaves the ratio (3) unchanged, so it cannot alter the sign of the inversion. It does shorten $\tau_3$ and thereby reduces the size of the inversion at a given current. Escape from level 3 acts in the same way, as long as the escaped electrons do not return to level 2.

The dwell-time argument was also tested on random histories. Two million electrons were given injection times spread uniformly over the preceding 40 ps and exponentially distributed transition times. Counting who was where at the final moment gave $n_2/n_3=0.150\pm0.002$ for $\tau_2=0.3$ ps and $1.508\pm0.008$ for $\tau_2=3$ ps. The predicted ratios are 0.15 and 1.5, and the quoted uncertainties are one standard deviation of the count.

**Q:** Everything so far is dark. A laser contains light, which moves electrons from 3 to 2. Surely strong enough light can destroy the inversion.

**A:** Let $W\ge0$ be the stimulated rate constant per electron. It is the same for emission and absorption, so light produces the net downward flux $W(n_3-n_2)$. This is a loss for level 3 and a gain for level 2:

$$\begin{aligned}
0&=F-\frac{n_3}{\tau_3}-W(n_3-n_2),\\
0&=\frac{n_3}{\tau_{32}}+W(n_3-n_2)-\frac{n_2}{\tau_2}.
\end{aligned} \tag{8}$$

Collect the terms in $n_3$ and $n_2$ in the second line:

$$n_3\left(\frac1{\tau_{32}}+W\right)=n_2\left(\frac1{\tau_2}+W\right). \tag{9}$$

Both densities are positive. Therefore $n_3>n_2$ requires the bracket on the right to be the larger one, and conversely. The same $W$ stands in both brackets and drops out of the comparison, which leaves $1/\tau_2>1/\tau_{32}$. As $W$ grows, the ratio $n_2/n_3$ tends to one, but it does not cross one at any finite $W$.

**Q:** You assumed that both densities are positive. And how much inversion is left?

**A:** Write $\Delta=n_3-n_2$ and $r=1-\tau_2/\tau_{32}$. The first line of (8) gives $n_3=\tau_3(F-W\Delta)$. The second gives $n_2=\tau_2n_3/\tau_{32}+\tau_2W\Delta$. Subtracting,

$$\Delta=n_3r-\tau_2W\Delta=\tau_3r(F-W\Delta)-\tau_2W\Delta .$$

Move all terms with $\Delta$ to the left:

$$\Delta\,[1+W(\tau_3r+\tau_2)]=F\tau_3r .$$

The bracket contains the time

$$\tau_s=\tau_3r+\tau_2=\tau_3+\tau_2\left(1-\frac{\tau_3}{\tau_{32}}\right)>0, \tag{10}$$

which is positive because $\tau_3\le\tau_{32}$. Hence

$$n_3-n_2=\frac{F\tau_3(1-\tau_2/\tau_{32})}{1+W\tau_s}. \tag{11}$$

Light reduces the magnitude of the difference and preserves its sign. In the example $\tau_s=1.2+0.3\times0.4=1.32$ ps. For $W=0.5$ ps$^{-1}$ the denominator is $1.66$, and the inversion falls from $1.273$ to $0.767$. The densities are then $n_3=1.038$ and $n_2=0.271$.

They are positive in general. If $\Delta\le0$, then $n_3=\tau_3(F-W\Delta)>0$, and $n_2\ge n_3$. If $\Delta>0$, the second line of (8) in the form $n_2(1/\tau_2+W)=n_3(1/\tau_{32}+W)$ shows that $n_2$ and $n_3$ have the same sign; two negative values would make the sum of the two lines, $F=n_3(1/\tau_3-1/\tau_{32})+n_2/\tau_2$, impossible for $F>0$.

**Q:** Does the device actually go to this steady state?

**A:** At constant $F$ and $W$ it does. A deviation from the steady state obeys (8) without $F$, with its time derivative on the left. The matrix of that linear system has the trace $-(1/\tau_3+1/\tau_2+2W)$, which is negative. Its determinant is

$$\left(\frac1{\tau_3}+W\right)\left(\frac1{\tau_2}+W\right)-W\left(\frac1{\tau_{32}}+W\right)
=\frac1{\tau_2\tau_3}+\frac W{\tau_2}+W\left(\frac1{\tau_3}-\frac1{\tau_{32}}\right),$$

where the terms $W^2$ have cancelled. It is positive, again because $\tau_3\le\tau_{32}$. The two eigenvalues thus have a negative sum and a positive product, so both have negative real parts, and every deviation dies out.

The sign rule and equation (11) were also tested on 3000 random cases. The times $\tau_{32}$, $\tau_{31}$, $\tau_{\rm esc}$ and $\tau_2$ were drawn between 0.1 and 10 ps, and $W$ was zero or up to 5 ps$^{-1}$. Direct solution of the balances agreed with the rule and with the formula in every case.

## Second half: where the condition is not enough

**Q:** Before I attack the assumptions, remind me what I am attacking.

**A:** The densities of the upper, lower and extraction levels are $n_3$, $n_2$, $n_1$, and $F=J/e$ is the injected flux. The rate constant from 3 to 2 is $1/\tau_{32}$; the total rate constants for leaving 3 and 2 without light are $1/\tau_3$ and $1/\tau_2$. Light adds a net downward flux $W(n_3-n_2)$. With injection into level 3 alone and no return from below, the steady state has $n_3>n_2$ if and only if $\tau_2<\tau_{32}$. In the dark,

$$n_3-n_2=F\tau_3\left(1-\frac{\tau_2}{\tau_{32}}\right),\qquad
\tau_s=\tau_3\left(1-\frac{\tau_2}{\tau_{32}}\right)+\tau_2 , \tag{12}$$

where $\tau_s$ governs the reduction by light. The example has $F=1.248$ per ps, $\tau_{32}=2$ ps, $\tau_3=1.2$ ps, $\tau_2=0.3$ ps and an inversion of $1.273$. Densities are in units of $10^{10}$ cm$^{-2}$.

**Q:** First, the word "steady". Is it needed, or is it there for convenience?

**A:** It is needed. Switch on the current at $t=0$ with both levels empty and no light. At short times the loss from level 3 is negligible, so $n_3\approx Ft$. Level 2 is then fed at the rate $Ft/\tau_{32}$, and its own loss is negligible too. Integrating over time gives

$$n_2\approx\frac{Ft^2}{2\tau_{32}},\qquad \frac{n_2}{n_3}\approx\frac{t}{2\tau_{32}}\to0. \tag{13}$$

Thus an inversion exists at first for any lifetimes, because level 2 can fill only after level 3 has. With $\tau_2=3$ ps and the other times as in the example, the two densities become equal at 4.57 ps.

**Q:** Could the inversion come back later?

**A:** Not in this model. Let $\rho=n_2/n_3$. Differentiating the quotient and using the dark balances gives

$$\dot\rho=\frac1{\tau_{32}}-\frac{\rho}{\tau_2}-\rho\,\frac{\dot n_3}{n_3}.$$

From $n_3=F\tau_3(1-e^{-t/\tau_3})$ we find $\dot n_3/n_3=(1/\tau_3)/(e^{t/\tau_3}-1)$, which falls with time. At the first moment when $\rho=1$, the ratio arrives from below, so $\dot\rho\ge0$. At any later moment with $\rho=1$ the last term is smaller in magnitude, so $\dot\rho$ would be positive. A return to inversion would need a crossing with $\dot\rho\le0$, and there is none. The instantaneous switch-on is an idealization; a real current pulse rises over a finite time.

**Q:** Next, the injector. Tunnelling will put some electrons straight into level 2.

**A:** Those electrons raise $n_2$ without passing through level 3. The condition $\tau_2<\tau_{32}$ then remains necessary, but it is no longer sufficient. With all electrons injected into level 3, none returning from below and rate constants independent of the densities, the steady state has $n_3>n_2$ exactly when $\tau_2<\tau_{32}$, with or without light. The second part takes up what happens to this condition when electrons leak directly into level 2, climb back up thermally or escape over the barrier, and when the subbands have unequal masses.

Numerical values quoted here were computed with a short program.
